# Quadratic onset of substrate sputtering in directional atomic layer etching

## What dimensions and counting fix

In the removal step of directional atomic layer etching, ions strike a surface whose top layer has been chemically modified. They should remove that layer and leave the substrate below. Suppose they sputter substrate only where the modified layer has already gone. How does the unwanted substrate loss grow with ion fluence?

Let $F$ be the number of ions per unit area on a horizontal floor at normal incidence, and $U$ the substrate depth lost, averaged over the surface. Each ion landing on bare substrate removes on average $Y_s$ atoms. With $n$ substrate atoms per unit volume, $Y_s/n$ is the volume lost per such ion. Expected losses add, so $U$ is proportional to $Y_s/n$. The clearing of the modified layer contributes one more quantity, a cross-section $\sigma$ with the dimension of area. The one dimensionless combination of $F$ and $\sigma$ is $x=\sigma F$, and a volume divided by an area is a length. Therefore

$$U=s\,f(x),\qquad s=\frac{Y_s}{n\sigma},\qquad x=\sigma F .$$

Counting fixes the start of $f$ if a single ion can clear the layer where it lands. An unwanted atom then needs two ions at the same place: one to clear the layer and a later one to sputter. The density of ordered pairs grows as $F^2/2$, so $f$ should start as $x^2/2$ if the layer is uniform and clears everywhere with the same cross-section $\sigma$. An uneven layer changes the coefficient but not the power, provided it nowhere thins towards zero. If each place clears at a rate inversely proportional to its thickness, and the thickness is spread uniformly between zero and twice its mean, the apparent power is only about 1.84 near $x=0.01$. Once everything is bare, each ion sputters, and $f$ must grow with slope 1.

Under this condition unwanted etching starts quadratically and becomes linear. The onset does not explain why a removal curve can nearly saturate: the near-saturation will turn out to need a small yield ratio, whatever the form of the onset.

## The simplest case: one successful hit clears a patch

Divide the surface into patches of area $a$. Each starts with a complete modified layer of thickness $d$, measured as the depth of substrate whose atoms it contains. A patch therefore holds $nda$ substrate atoms. An ion landing on it clears it with probability $p$ and otherwise leaves it unchanged. The mean number of substrate atoms removed per ion on modified surface is

$$Y_m=p\,nda .$$

The cross-section for clearing is $\sigma=pa$, so

$$\sigma=\frac{Y_m}{nd}.$$

The patch area has dropped out. Hits are random and independent, yields stay constant, and no reactant returns during the ion step.

Let $\theta(F)$ be the fraction of surface still modified. A further fluence $dF$ clears a fraction $\sigma\,dF$ of what remains:

$$\frac{d\theta}{dF}=-\sigma\theta,\qquad \theta(0)=1\quad\Rightarrow\quad \theta=e^{-\sigma F}=e^{-x}.$$

The bare fraction is $1-\theta$, and the unwanted depth obeys

$$\frac{dU}{dF}=\frac{Y_s}{n}(1-\theta).$$

Since $dF=dx/\sigma$, the prefactor becomes $Y_s/(n\sigma)=s$, and

$$U=s\int_0^x(1-e^{-x'})\,dx'=s\left[x'+e^{-x'}\right]_0^x=s\,(x-1+e^{-x}).$$

The $-1$ comes from the lower limit and makes $U(0)=0$.

**Small fluence.** Insert $e^{-x}=1-x+x^2/2-x^3/6+\dots$. The constant and linear terms cancel:

$$U=s\left(\frac{x^2}{2}-\frac{x^3}{6}+\dots\right).$$

The leading term agrees with the pair count. The next term is smaller by the factor $x/3$, so the quadratic law needs $x\ll3$.

**Large fluence.** The exponential vanishes and $U\to s(x-1)$. This line has the full sputtering slope but is delayed by $x=1$, that is, by a fluence $1/\sigma$.

The change between the regimes is gradual. A local exponent measures it:

$$q(x)=\frac{d\ln U}{d\ln F}=\frac{x}{U}\frac{dU}{dx}=\frac{x(1-e^{-x})}{x-1+e^{-x}}.$$

For small $x$ it is

$$q\simeq\frac{x^2(1-x/2)}{(x^2/2)(1-x/3)}\simeq2-\frac{x}{3},$$

and for large $x$ it is $x/(x-1)\simeq1+1/x$. The approach to 1 is slow because the delay is forgotten only as $1/x$.

The curves $sx^2/2$ and $sx$ cross at $x=2$, which is a convenient mark for the crossover. The true late line $s(x-1)$ does not meet the parabola: equality would require $x^2-2x+2=0$, whose discriminant is $4-8<0$.

## Generalization: any distribution of clearing fluences

The exponential law is special, so I now let each patch have its own random clearing fluence $F_c$. After clearing, the patch receives the fluence $F-F_c$ on bare substrate. Before clearing it loses no substrate. The average loss is

$$U=\frac{Y_s}{n}\left\langle\max(F-F_c,0)\right\rangle .$$

Differentiation with respect to $F$ gives $Y_s/n$ times the probability that $F_c<F$. That probability is the bare fraction, so the earlier rate equation is recovered.

Let $F_c$ have a probability density $g$ that is continuous at zero with $g(0)>0$. At small $F$,

$$U\simeq\frac{Y_s}{n}g(0)\int_0^F(F-c)\,dc=\frac{Y_s}{n}\,g(0)\frac{F^2}{2}.$$

A finite chance of clearing by the very first ions thus gives a quadratic start. The uniform one-hit case has $g(0)=\sigma$, which returns $sx^2/2$. If instead half the patches have thickness $d/2$ and half $3d/2$, each cleared by one hit at the same yield, then $g(0)=(2\sigma+2\sigma/3)/2=4\sigma/3$ and the start is $2sx^2/3$.

For the late behaviour, use $\max(F-c,0)=F-c+\max(c-F,0)$. If the mean clearing fluence is finite, the average of the last term vanishes at large $F$, and

$$U\to\frac{Y_s}{n}\left(F-\langle F_c\rangle\right).$$

The delay of the late line is the mean clearing fluence. If all patches clear at the same fluence, the loss is zero up to that point and linear after it, with no quadratic part.

**Several sublayers.** Divide the modified layer into $m$ equal sublayers that must be removed in order. Each has thickness $d/m$, so at the same yield $Y_m$ its cross-section is $Y_m/(nd/m)=m\sigma$. The mean clearing fluence is $m\times1/(m\sigma)=1/\sigma$, as before.

A patch is bare after $m$ successes. The number of successes would be Poisson distributed with mean $mx$ if counting continued, so the early bare fraction is approximately $(mx)^m/m!$. Integration gives

$$U\simeq s\int_0^x\frac{(mx')^m}{m!}\,dx'=s\,\frac{m^m x^{m+1}}{(m+1)!}.$$

For $m=1$ this is $sx^2/2$. For $m=2$ it is $2sx^3/3$: the onset is cubic, because three ions are now needed. The full result for two sublayers follows from $\theta=(1+2x)e^{-2x}$, the probability of fewer than two successes. Integration by parts gives

$$\int_0^x(1+2x')e^{-2x'}dx'=\frac{1-e^{-2x}}{2}+\left(-xe^{-2x}+\frac{1-e^{-2x}}{2}\right)=1-(1+x)e^{-2x},$$

and hence $U=s\,[x-1+(1+x)e^{-2x}]$. The late line is unchanged.

**Incomplete coverage.** Let a fraction $b$ be bare from the start. Then $\theta=(1-b)e^{-x}$ and

$$\frac{U}{s}=x-(1-b)(1-e^{-x})=bx+(1-b)(x-1+e^{-x}).$$

The start is linear. Its term equals the quadratic term when $bx=(1-b)x^2/2$, that is, at $x=2b/(1-b)\simeq2b$. A quadratic regime is then visible only for $2b\ll x\ll3$: the local exponent $q$ peaks at 1.85 for $b=0.01$ and at 1.57 for $b=0.1$.

Sputtering through the modified layer acts in the same way. If substrate under modified surface is lost at a fraction $\lambda$ of the bare rate, the rate is $s[1-(1-\lambda)e^{-x}]$, and $\lambda$ takes the place of $b$ in $U$. The totals differ, because an initially bare fraction also lowers the removable modified depth to $(1-b)d$.

## The total removal curve

A measurement of thickness change gives the wanted and unwanted losses together. Let $M$ be the modified depth removed, in substrate equivalent. Every ion lands on either modified or bare surface, so for complete initial coverage

$$M=\frac{Y_m}{n}\int_0^F\theta\,dF',\qquad U=\frac{Y_s}{n}\left(F-\int_0^F\theta\,dF'\right).$$

Define $\rho=Y_s/Y_m$. From the first equation the integral is $nM/Y_m$. Put this into the second and use $Y_sF/n=sx$:

$$U=sx-\rho M,\qquad T=M+U=sx+(1-\rho)M .$$

This holds for any clearing distribution as long as the two yields are constant. From the definitions of $s$ and $\sigma$,

$$s=\frac{Y_s}{n}\,\frac{nd}{Y_m}=\rho d .$$

In the one-hit case $M=d(1-e^{-x})$, and therefore

$$T=(d-s)(1-e^{-x})+sx,\qquad \frac{dT}{dx}=s+(d-s)e^{-x}.$$

The slope starts at $d$ and ends at $s$. Their ratio is $\rho$. For $\rho\ll1$ the curve rises steeply and then creeps, which is the quasi-plateau. For $\rho=1$ it is a straight line, although $U$ still starts quadratically. For $\rho>0$ there is no true saturation.

The second derivative is $-(d-s)e^{-x}$, negative throughout for $s<d$. The upward bend of $U$ is hidden under the stronger downward bend of $M$, and $T$ has no inflection that would reveal it.

Compare a different mechanism in which ions sputter substrate at the full rate from the start:

$$T_{\rm lin}=d(1-e^{-x})+sx .$$

Both curves are an exponential approach plus a line. They differ by $T_{\rm lin}-T=s(1-e^{-x})$, which can be absorbed in the amplitude. Suppose a measured curve is fitted by $A(1-e^{-kF})+BF$. In both cases $k=\sigma$ and $B=s\sigma$, so $s=B/k$. But the modified thickness is $d=A+B/k$ if sputtering waits for exposure, and $d=A$ if it does not. The shape of $T$ cannot decide between them. Separate detection of the two kinds of removed material can, and so can an independent value of $d$ if it is known to better than $s$, which is only 2% of $d$ in the example below. The identifications $k=\sigma$ and $s=B/k$ also presume exponential clearing, $\theta=e^{-x}$. Fitted without weights at evenly spaced times from 1 to 40 s to a four-sublayer curve with the parameters of that example, this form gives $k$ about 40% too large and $B/k$ about half of $s$. These errors depend on the fit: logarithmically spaced times give $k$ about 24% too large and $B/k$ between $0.3\,s$ and $0.1\,s$ for 8 to 200 points, and weighting by relative error can make $B$ negative.

## Stopping when the total looks right

It is tempting to stop when the total equals the intended depth, $T=d$. In the one-hit case, which this section assumes, dividing this condition by $d$ gives

$$\rho x+(1-\rho)(1-e^{-x})=1\quad\Rightarrow\quad\rho(x-1)=(1-\rho)e^{-x}.$$

Multiply by $e^{x-1}/\rho$:

$$(x-1)e^{x-1}=\frac{1-\rho}{e\rho}\quad\Rightarrow\quad x=1+W\!\left(\frac{1-\rho}{e\rho}\right),$$

where the Lambert function $W(z)$ solves $We^W=z$. At this point a fraction $e^{-x}$ of the modified layer is still there, and an equal depth of substrate has been lost. The right total is a cancellation. In the limit $\rho\to1$ the argument goes to zero, $x\to1$, and the fraction left is $1/e$.

A better criterion fixes the allowed residue $\varepsilon=e^{-x}$. Then $x=\ln(1/\varepsilon)$, and the price is

$$U=s\left(\ln\frac1\varepsilon-1+\varepsilon\right).$$

For small $\varepsilon$, each further tenfold reduction of the residue costs about $s\ln10=2.3\,s$ of substrate. This figure belongs to exponential clearing. For residues between $10^{-2}$ and $10^{-4}$ the cost per decade is about $1.3\,s$ with two sublayers and $0.7\,s$ with four.

## Numbers for a slow, selective step

Take round parameters: $d=0.50$ nm, $n=50$ nm$^{-3}$, $Y_m=0.50$, $Y_s=0.010$, and an ion flux of $10^{15}$ cm$^{-2}$ s$^{-1}$, or 10 nm$^{-2}$ s$^{-1}$. Then

$$\sigma=\frac{0.50}{50\times0.50}=0.020\ \text{nm}^2,\qquad s=\frac{0.010}{50\times0.020}=0.010\ \text{nm},\qquad \rho=0.020 .$$

The clearing rate is $0.020\times10=0.20$ s$^{-1}$, so the mean clearing time is 5.0 s and $x=t/(5.0\ \text{s})$. The formulas give:

| $t$ (s) | $M$ (nm) | $U$ (nm) | $T$ (nm) | $q$ |
|---|---|---|---|---|
| 1 | 0.091 | 0.00019 | 0.091 | 1.94 |
| 5 | 0.316 | 0.0037 | 0.320 | 1.72 |
| 10 | 0.432 | 0.0114 | 0.444 | 1.52 |
| 20 | 0.491 | 0.0302 | 0.521 | 1.30 |
| 40 | 0.500 | 0.0700 | 0.570 | 1.14 |

Depths far below an atomic spacing are surface averages: in the early rows few places have lost an atom, while the 0.070 nm at 40 s is already about half an atomic layer of Si(100). At 1 s the quadratic law gives $0.010\times0.20^2/2=0.00020$ nm, about 7% above the full result, as the correction $x/3$ predicts. At 30 s the late line gives $0.010\times(6-1)=0.050$ nm, in agreement with the full formula to the digits shown. Yet $q$ is still 1.20 there, because of the delay.

The total rises by 9.4% between 20 and 40 s. With the same parameters but sputtering linear from the start, it rises by 9.2%. The quasi-plateau is practically the same without the quadratic onset. Now restore the delayed sputtering and raise $Y_s$ to 0.25 with all else fixed. Then $s=0.25$ nm, and the rise is 81%. The onset is still quadratic, but the plateau is gone. In this model the plateau needs a small yield ratio. It also needs clearing to be nearly complete: with the same mean clearing fluence and $\rho=0.020$ but a long-tailed $\theta=(1+2x)^{-3/2}$, the rise is 23%.

The total reaches 0.50 nm at $x=1+W(0.98/(0.02e))=3.13$, or 15.7 s. At that moment 4.4% of the modified layer remains. Extrapolating the late line back to zero time gives $d-s=0.49$ nm, which is 2% below the true modified thickness. The total reaches this line more slowly than $U$ reaches its own, because the residue enters the slope as $(d-s)e^{-x}=49\,s\,e^{-x}$. The slope $dT/dx$ exceeds $s$ by 90%, 12% and 1.6% at 20, 30 and 40 s, and the line through the 20 s and 40 s points has slope $1.22\,s$ and extrapolates to 0.47 nm.

An initially bare fraction of 1% makes the linear term larger than the quadratic one up to $x\simeq0.02$, or 0.10 s. Two sublayers lower $U$ at 1 s from 0.00019 to 0.00004 nm but leave it at 0.050 nm at 30 s. The early power law depends on how the layer clears, while the late loss depends on the mean clearing fluence once clearing is nearly complete. For the long-tailed $\theta$ above that stage is not reached here: $U$ is 0.053 nm at 30 s, the mean slope $dT/dx$ between 20 and 40 s is $2.1\,s$, and the line through those two points extrapolates to 0.28 nm.

## Beside a real process

The parameters lie in the rough regime of chlorinated silicon under argon ions of about 50 eV. The density is close to that of silicon; the yields and modified thickness are rough choices that vary with the process. A layer with $nd=25$ atoms per nm$^2$ is about 3.7 atomic layers of Si(100), so for a layer of uniform thickness the one-hit law behind the table requires a single ion to clear the whole thickness at once. An uneven layer can give the same law: if it is removed layer by layer and the number of layers follows a geometric distribution of mean 4, $\theta$ is again $e^{-x}$ and the table is unchanged. With four sublayers everywhere and the same yields, at 5 s $M$ is 0.40 nm, $U$ is 0.0020 nm and $q$ is 2.9, and $T=d$ is reached at 9.6 s with 1.9% of the layer left. With an uneven depth of two to six sublayers, each of thickness $d/4$, in equal shares, $q$ is 2.3 and the stop comes at about 10.5 s. The late line is unchanged, but the early rows and the stopping time depend on the thickness distribution and should not be carried over to silicon without it. One exposed assumption is a fixed $Y_s$, since 50 eV is near the sputter threshold. Assume $Y_s\propto\sqrt E-\sqrt{E_{\rm th}}$ with a rough threshold $E_{\rm th}=40$ eV. Raising the ion energy $E$ by 5 eV then multiplies $Y_s$ by $(\sqrt{55}-\sqrt{40})/(\sqrt{50}-\sqrt{40})=1.46$. With $Y_m$ held fixed, $U$ grows by the same 46%. A uniform spread of $\pm5$ eV about 50 eV changes the mean yield by only $-0.4\%$, so here an error in the mean energy matters much more than this spread. Both figures depend on the assumptions. The 5 eV shift gives 13%, 22% and 95% for thresholds of 20, 30 and 45 eV, and a wide distribution that reaches below the 40 eV threshold, such as two equal peaks at 30 and 70 eV, raises the mean yield by 37%. The form of the yield curve matters as well. The Yamamura form for physical sputtering, roughly the nuclear stopping power times $(1-\sqrt{E_{\rm th}/E})^{2.5}$, is convex near threshold: it gives $+139\%$ for the shift and $+10\%$ for the spread at $E_{\rm th}=40$ eV, and $+60\%$ and $+2\%$ at 32 eV. With its usual constants for argon on silicon this form has a threshold of 32 eV and gives $Y_s\approx0.006$ at 50 eV, or about 0.001 if the threshold is set to 40 eV, so the assumed 0.010 fixes $s$ and $\rho$ only to within an order of magnitude. Ion mixing, which drives chlorine into the silicon, and damage that changes the yields during the step are not included, and their effect is not estimated here.

Residual chlorine breaks another assumption, because it modifies bare silicon again. Let $r$ be the rate of this regrowth on bare surface divided by the clearing rate:

$$\frac{d\theta}{dx}=-\theta+r(1-\theta),\qquad\theta_\infty=\frac{r}{1+r}.$$

The removal rate is $dT/dx=\theta d+(1-\theta)s=s+\theta(d-s)$, so the late slope rises by the relative amount $\theta_\infty(d-s)/s=49\,\theta_\infty$. The factor 49 makes a small regrowth matter.

To size $r$, take the gas-kinetic flux $\Phi=P/\sqrt{2\pi\mu k_BT_g}$ of Cl$_2$ molecules of mass $\mu$ at pressure $P$ and gas temperature $T_g=300$ K. Assume a rough sticking probability of 0.1 and one chlorine atom per modified silicon atom. The regrowth rate is then $2\times0.1\,\Phi/(nd)$. At $10^{-8}$ Torr the late slope increases by 4.7%, and a 10% increase is reached at about $2\times10^{-8}$ Torr. This pressure is proportional to the ion flux and roughly to $Y_s$, and inversely proportional to the sticking probability: it is $2\times10^{-7}$ Torr at ten times the ion flux, and $4\times10^{-9}$ Torr for $Y_s=0.002$ or for a sticking probability of 0.5. At $10^{-7}$ and $10^{-6}$ Torr the increase is 47% and 430%; the last figure becomes 470% if four sublayers regrow one after another. If two or four chlorine atoms are needed per silicon atom, as in SiCl$_2$ or SiCl$_4$, the 4.7% falls to 2.4% or 1.2%. A slow creep after clearing may therefore contain continued chemical etching as well as sputtering, and reading it as $Y_s$ requires a sufficiently clean purge. It also requires a long enough step: in the example unfinished clearing alone adds more than 10% to the slope until 31 s and more than 4.7% until 35 s.

Heating is minor for these numbers. The ions bring $10^{15}\times50$ eV, or 8.0 mW, per cm$^2$. A wafer 0.75 mm thick with a rough heat capacity of 1.6 J cm$^{-3}$ K$^{-1}$ would warm by 2.0 K in 30 s without any cooling. This counts only the kinetic energy of the ions. Their neutralisation energy of 15.8 eV adds about 30%, other heat from the plasma is not included, and the rise is proportional to the fluence: about 20 K for 30 s at $10^{16}$ cm$^{-2}$ s$^{-1}$, but again 2 K if that step is cut to the 3 s that give the same clearing.
